Defect Density Represented by One Vacancy in an Amorphous SiO2 Cell

**Problem**

A model of amorphous SiO2 is a periodic cubic cell of 200 atoms containing one oxygen vacancy. The defect-free glass has mass density ρ = 2.20 g/cm³, and the molar mass of SiO2 is M = 60.083 g/mol.

(a) What defect density does the cell represent, and how sensitive is the answer to the glass density and to the way the atoms are counted?

(b) How does it compare with device-quality oxide? Take 10¹⁷ to 10¹⁸ cm⁻³ as a rough range for the bulk trap density and 10¹¹ cm⁻² as a rough interface-trap density. How large would a cell with one defect have to be to match the bulk values?

(c) How far apart are the defects in the cell and in the device oxide?

(d) If every defect carried a charge +q, where q is the elementary charge, what flat-band voltage shift would each density produce in a film 2.0 nm thick with relative permittivity 3.9?

(e) Suppose that defects are not inserted but appear by chance when cells are quenched from a simulated melt. What can be learned about their density by counting?

The benchmark densities are orders of magnitude. Real values depend on processing, on the range of trap energies included and on the measurement.

**Solution**

**(a) The density of the cell**

The composition comes first. A stoichiometric SiO2 cell contains a multiple of three atoms, and 200 is not one. A 200-atom cell therefore cannot be defect-free SiO2. It can, however, be a host of 67 formula units, Si67O134, from which one oxygen has been removed:

Si67O134 − O = Si67O133, with 201 − 1 = 200 atoms.

This is the vacancy cell of the problem. The volume is held at that of the host.

One mole of formula units has mass M and contains N_A units, so the number of formula units per volume is

n_fu = ρ N_A / M
= (2.20 g/cm³)(6.022 × 10²³ mol⁻¹) / (60.083 g/mol)
= 2.205 × 10²² cm⁻³.

Each unit has three atoms, which gives an atom density

n_at = 3 n_fu = 6.615 × 10²² cm⁻³.

The host volume and its cubic edge are

V = 67 / n_fu = 3.038 × 10⁻²¹ cm³ = 3.038 nm³,

L = V^(1/3) = 1.448 nm.

Periodic boundary conditions repeat the cell, and the defect with it, through all space. Consider a sphere of radius R much larger than L. The number of whole cells inside it is the sphere volume divided by V, apart from cells cut by the surface. The number of cut cells grows as R², while the total grows as R³, so the relative correction vanishes as R grows. With one defect per cell, the density is

n = 1/V = ρ N_A / (67 M) = 3.29 × 10²⁰ cm⁻³ = 0.329 nm⁻³.

This was tested by tiling space with an explicit cell of 201 atoms and counting inside a sphere of radius 9L. The count gave a mass density of 2.2002 g/cm³ and a defect density of 3.278 × 10²⁰ cm⁻³. The second number differs from 1/V by 0.4 %, as a finite sphere allows.

The formula shows the sensitivities. At fixed composition n is proportional to ρ, so a model glass that is 5 % too dense gives a defect density 5 % too high. If the volume is allowed to relax after the oxygen is removed, n changes in inverse proportion to the volume. Dividing n_at by 200 instead of 201 gives 3.31 × 10²⁰ cm⁻³, a change of 0.5 %. None of this affects the estimate of roughly 3 × 10²⁰ cm⁻³.

For a host of N atoms with one defect, the same argument gives

n = n_at / N.

Doubling the number of atoms halves the density. Moving it by orders of magnitude requires a cell larger by the same orders of magnitude.

**(b) Comparison with device-quality oxide**

The ratio to the upper bulk benchmark is

3.291 × 10²⁰ / 10¹⁸ = 329,

and the ratio to the lower one is 3291. The cell density is thus above the benchmark range by a factor of a few hundred to a few thousand. Since the benchmarks are rough, only these orders of magnitude carry meaning. The comparison would be weaker for a heavily damaged oxide, whose trap density may lie well above the range assumed here.

To find the cell that matches a benchmark density n_b, set n_at/N = n_b and solve for N:

N = n_at / n_b.

For n_b = 10¹⁸ cm⁻³ this is 6.62 × 10⁴ atoms, and for 10¹⁷ cm⁻³ it is 6.62 × 10⁵ atoms. The corresponding cube has volume 1/n_b and edge n_b^(−1/3), which is 10.0 nm in the first case and 21.5 nm in the second. A tenfold reduction in density lengthens the edge by only 10^(1/3), about 2.15, but it multiplies the number of atoms by ten.

A volume density must not be compared directly with an interface-trap density, because the two have different dimensions. For an areal comparison, take a single layer of cells. Each covers an area L² and contains one defect, so

n_A = 1/L² = 1/(1.448 × 10⁻⁷ cm)² = 4.77 × 10¹³ cm⁻².

This is 477 times the rough interface benchmark of 10¹¹ cm⁻². The same estimate applies to an interface model with lateral area L² and one interface defect. Making such a model thicker does not lower its areal defect density; making it wider does.

**(c) Distances between defects**

In the simple cubic array of images, the nearest neighbours of a defect lie at distance L = 1.448 nm. In a real oxide there is no such array. As a reference, let the defects be placed independently and uniformly at random with density n_b. This leaves out any clustering or repulsion.

Choose one defect and draw a sphere of radius r and volume v = 4πr³/3 around it. Let K other defects be distributed over a large volume W, with K/W = n_b. Each misses the sphere with probability 1 − v/W, so all of them miss it with probability

(1 − v/W)^K → exp(−K v/W) = exp(−n_b v)

as W grows at fixed density. The probability that the nearest neighbour is farther away than r is therefore

P(r) = exp(−a r³), with a = 4πn_b/3.

For a positive random distance, the mean is the integral of the probability of exceeding r:

⟨r⟩ = ∫₀^∞ exp(−a r³) dr.

Substitute u = a r³, so that r = (u/a)^(1/3) and dr = (1/3) a^(−1/3) u^(−2/3) du. Then

⟨r⟩ = (1/3) a^(−1/3) ∫₀^∞ u^(−2/3) e^(−u) du
= (1/3) Γ(1/3) a^(−1/3)
= Γ(4/3) (4πn_b/3)^(−1/3).

The last line uses Γ(z + 1) = z Γ(z) with z = 1/3. Numerically, ⟨r⟩ ≈ 0.554 n_b^(−1/3). A neighbour search among random points gave a mean distance 1.0044 times this formula, within the tolerance of 1.5 % set for the finite sample.

In bulk oxide, much thicker than the distances themselves, the mean is 5.54 nm at 10¹⁸ cm⁻³ and 11.93 nm at 10¹⁷ cm⁻³. These are about 4 and 8 times the image distance in the cell. The factors are much smaller than the density ratios because distance varies as the inverse cube root of density.

In a film much thinner than these distances, the defects lie nearly in a plane with areal density n_b t, where t is the film thickness. The mean distance is then close to 1/(2√(n_b t)). For t = 2.0 nm this gives about 11 nm at 10¹⁸ cm⁻³ and 35 nm at 10¹⁷ cm⁻³.

A small cell can be useful despite its high defect density. What matters for the local structure or energy level of an isolated defect is whether its interaction with the images is small at distance L, or can be corrected. Three interactions need separate attention:

- The strain field of the defect meets the strain fields of its images. Appreciable strain at the cell boundary is a sign that the cell may be too small. Small atomic displacements there do not prove the opposite, because the displacements caused by neighbouring images can cancel while the strain remains.
- A defect orbital that overlaps its images forms a band instead of a single level. The width of that band shows how strongly the images are coupled.
- A charged defect interacts with its images and with the uniform neutralizing background that a periodic calculation needs. For a point charge in a uniform dielectric of permittivity ε, L is the only length available, so this energy scales as q²/(εL). It falls slowly, and doubling L only halves it.

A larger cell at the same level of theory, or a correction checked against one, tests these effects. In an amorphous host, different cells also have different local structures. A difference between two independently generated cells therefore mixes size effects with site-to-site variation, and one pair of cells cannot separate them.

**(d) Electrical meaning of the density**

Let x run from the gate at x = 0 to the semiconductor at x = t. The oxide contains a uniform charge density +qn, and its permittivity is ε = 3.9 ε₀. The potential φ obeys Poisson's equation

φ″(x) = −qn/ε.

At flat band there is no field at the semiconductor side, so φ′(t) = 0. The potential there is taken as zero, φ(t) = 0. Integrating φ″ from x to t gives

φ′(t) − φ′(x) = −qn(t − x)/ε,

and since φ′(t) = 0,

φ′(x) = qn(t − x)/ε.

A second integration from x to t gives

φ(t) − φ(x) = (qn/ε) ∫ₓᵗ (t − s) ds = qn(t − x)²/(2ε).

With φ(t) = 0, the gate potential caused by the oxide charge is

ΔV_FB = φ(0) = −qnt²/(2ε).

The sign is negative because the gate must be made more negative to keep the field of the positive oxide charge out of the semiconductor. The work-function difference between gate and semiconductor adds a constant to the flat-band voltage and does not enter the shift. A finite-difference solution, in which the gate potential was adjusted until the field at x = t vanished, agreed with the formula for all three densities.

For the density of the cell,

ΔV_FB = −(1.602 × 10⁻¹⁹ C)(3.291 × 10²⁶ m⁻³)(2.0 × 10⁻⁹ m)² / [2 × 3.9 × 8.854 × 10⁻¹² F/m]
= −3.05 V.

For 10¹⁸ cm⁻³ the shift is −9.28 mV, and for 10¹⁷ cm⁻³ it is −0.93 mV. A film with the defect density of the cell, fully charged, would have its flat-band voltage moved by volts; at the benchmark densities the shift is millivolts. The first case lies outside what a real oxide can sustain. The field at the gate side would be qnt/ε = 3.05 × 10⁹ V/m, or 30.5 MV/cm, whereas SiO2 breaks down at fields of order 10 MV/cm. The value therefore shows how large the charge is, not a shift that could be measured. At fixed density the shift grows as t², because a thicker film holds more charge and that charge lies on average farther from the gate.

The −3.05 V is a thought experiment about a film. It is not a potential present in the periodic calculation, where the neutralizing background cancels the average charge. It is also an upper estimate in magnitude for defects that can hold at most one positive charge: if only a fraction f is charged, uniformly through the film, n is replaced by fn and the shift is reduced by the factor f.

The three densities compare as follows. The edge is that of a cube containing one defect.

| Density (cm⁻³) | Atoms per defect | Edge (nm) | Shift (mV) |
|---|---|---|---|
| 3.29 × 10²⁰ (cell) | 201 | 1.45 | −3050 |
| 10¹⁸ | 6.62 × 10⁴ | 10.0 | −9.28 |
| 10¹⁷ | 6.62 × 10⁵ | 21.5 | −0.93 |

**(e) What counting can and cannot show**

If the vacancy was made by deleting an atom, its presence says nothing about abundance. The density 1/V was chosen together with the cell.

The situation changes if defects arise by chance. Let m cells be generated independently by the same procedure, each with mean number of defects μ = nV. Assume that defects form independently of one another, so that the counts follow a Poisson distribution:

P(k) = μᵏ e^(−μ) / k! for one cell.

At the benchmark of 10¹⁸ cm⁻³ the mean is μ = 3.04 × 10⁻³. About one cell in 329 would then contain a defect, and a clean cell is the expected outcome. But a clean cell is also likely at much higher densities: at 30 times this benchmark, μ = 0.091 and P(0) = e^(−0.091) = 0.91. Finding one clean cell is therefore very weak evidence of device quality.

To make this quantitative, suppose that all m cells are clean. The probability of this result is

[P(0)]^m = e^(−mμ) = e^(−mnV).

The 95 % upper limit on n is the density at which so clean a result would have a probability of only 5 %:

e^(−mnV) = 0.05, hence n_up = −ln(0.05)/(mV) = 2.996/(mV).

To bring the limit down to n_b, the number of clean cells must be at least

m = 2.996/(n_b V).

Since 1/(n_b V) is the density ratio found in (b), this gives 986 cells for 10¹⁸ cm⁻³ and 2.996 × 3291, or 9860 cells, for 10¹⁷ cm⁻³. Random placement of defects at 10¹⁸ cm⁻³ into groups of 986 cells left a fraction 0.0498 of the groups clean, against the expected 0.05. Larger cells reduce the number required in proportion, because only the total sampled volume mV enters.

These numbers depend on the assumption of independence. At fixed composition, an oxygen that leaves its site stays in the cell and may form a second defect. If defects formed only in such pairs and both members were counted, the pairs would be the independent events, and twice as many clean cells would be needed.

Now take the other simple outcome: one cell, selected before its structure was known, contains one defect. The best single estimate of the mean is μ = 1, which returns n = 1/V, but its uncertainty is large. A central 95 % interval leaves 2.5 % in each tail. At its lower end, one or more defects would be seen with probability 0.025:

1 − e^(−μ_low) = 0.025, hence μ_low = −ln(0.975) = 0.0253.

At its upper end, zero or one defect would be seen with probability 0.025:

P(0) + P(1) = (1 + μ_high) e^(−μ_high) = 0.025.

The left side has derivative −μ_high e^(−μ_high), which is negative for positive μ_high. It falls steadily from 1 to 0, so there is one root, μ_high = 5.572. Simulated placement gave tail fractions of 0.0250 and 0.0247 at the two ends.

Dividing by V turns the interval for μ into one for density:

0.0253 × 3.291 × 10²⁰ cm⁻³ = 8.33 × 10¹⁸ cm⁻³ at the lower end,

5.572 × 3.291 × 10²⁰ cm⁻³ = 1.83 × 10²¹ cm⁻³ at the upper end.

The interval spans more than two orders of magnitude, yet even its lower end is about eight times the upper bulk benchmark. One chance defect in one preselected cell is thus evidence that the simulated procedure makes a more defective glass than the benchmark oxide. The inference fails if cells were generated until a defective one appeared and the clean ones were then left out of the count.

It also concerns the simulated glass alone. A melt quenched on the time scale of atomistic simulation cools far faster than a processed oxide, and it has much less time to remove its defects. Better counting statistics reduce the uncertainty of the simulated density, but they do not remove this difference.

Abundance in a real oxide needs other information. One route, valid for dilute defects in thermal equilibrium, uses formation free energies. Let site i be either intact, with statistical weight 1, or vacant, with weight exp(−G_i/k_BT), where G_i includes the free energy of the removed oxygen in its reservoir. The probability of a vacancy is

p_i = exp(−G_i/k_BT) / [1 + exp(−G_i/k_BT)] ≈ exp(−G_i/k_BT)

when G_i is much larger than k_BT. With N_O oxygen sites per volume, the density is

n_eq ≈ N_O ⟨exp(−G_i/k_BT)⟩,

where the brackets denote the average over sites. In a glass G_i varies from site to site, and sites with low G_i carry the largest weights. The exponential must therefore be averaged, not the energy, and the sampling must reach the low-energy sites. If the defects were frozen in during cooling or created by later processing, equilibrium at the operating temperature does not apply, and kinetics or measurement must supply the density.

The small cell and the density estimate thus answer different questions. Together with the free energies of the defect-free host and of oxygen in its reservoir, the cell can supply G_i for the site it represents. It can also supply the energy levels of individual defects. Both require that image interactions are under control. Its 3 × 10²⁰ cm⁻³ is the concentration at which those calculations are made, and it should not be entered as the trap density in a device model.

Computed results

```
mass density (input): 2.20 g/cm^3
molar mass of SiO2: 60.083 g/mol
formula-unit density: 2.205e+22 cm^-3
atom density: 6.615e+22 cm^-3
host atoms: 201, after removing one O: 200
cell volume: 3.038e-21 cm^3 = 3.038 nm^3
cell edge and image distance: 1.448 nm
defect density, 201-atom host: 3.291e+20 cm^-3
same density: 0.329 nm^-3
defect density, nominal 200 atoms: 3.308e+20 cm^-3
sphere count, mass density: 2.2002 g/cm^3
sphere count, defect density: 3.278e+20 cm^-3
areal density of one cell layer: 4.767e+13 cm^-2
disc count, areal density: 4.702e+13 cm^-2
rough areal benchmark (input): 1e+11 cm^-2
areal ratio to benchmark: 477
relative permittivity (input): 3.9
oxide thickness (input): 2.0 nm
flat-band shift at cell density: -3.05 V
rough bulk benchmark (input): 1e+17 cm^-3
  cell density / benchmark: 3291
  mean defects per cell: 3.04e-04
  atoms per defect: 6.62e+05
  edge of cube with one defect: 21.5 nm
  mean neighbour distance: 11.93 nm
  flat-band shift: -0.93 mV
  clean cells for 95% upper limit: 9860
rough bulk benchmark (input): 1e+18 cm^-3
  cell density / benchmark: 329
  mean defects per cell: 3.04e-03
  atoms per defect: 6.62e+04
  edge of cube with one defect: 10.0 nm
  mean neighbour distance: 5.54 nm
  flat-band shift: -9.28 mV
  clean cells for 95% upper limit: 986
random-point neighbour distance / formula: 1.0044
zero-count 95% limit on mean count: 2.996
simulated fraction of clean groups: 0.0498
one-count 95% interval, mean: 0.0253 to 5.572
one-count lower density: 8.33e+18 cm^-3
one-count upper density: 1.83e+21 cm^-3
simulated interval tails: 0.0250, 0.0247
```
